# Joule heating of a metallic racetrack during a nanosecond current pulse: test program

```python
# Result under test: a metal track with current density j, resistivity rho and
# volumetric heat capacity C starts to warm at the rate rho*j**2/C, which is
# about 50 K/ns for j=1e12 A/m2, rho=2e-7 ohm m, C=4e6 J/(m3 K).
# The program also finds how heat loss to an SiO2 layer lowers the rise.
# Symbols: d film thickness, L oxide thickness, k_ox and c_ox oxide thermal
# conductivity and heat capacity, G contact conductance, kappa metal thermal
# conductivity, alpha temperature coefficient of resistivity. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import erfcx

j, rho, C = 1e12, 2e-7, 4e6
d, width, L = 20e-9, 200e-9, 100e-9
k_ox, c_ox = 1.4, 1.6e6          # rough values for SiO2
G = 1e8                          # rough metal-oxide contact conductance
alpha = 2e-3                     # rough, per kelvin
atom_density = 9e28              # rough, per cubic metre
wall_speed = 100.0               # rough, m/s
T_start = 300.0
ns = 1e-9

power = rho * j**2
rate = power / C
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
kappa = lorenz * T_start / rho

# Joule's law from free flights with exponentially distributed durations
n_el = 1e29
tau_el = const.m_e / (n_el * const.e**2 * rho)
field = rho * j
accel = const.e * field / const.m_e
mean_v = quad(lambda u: np.exp(-u) * accel * tau_el * u, 0, 60)[0]
mean_energy = quad(lambda u: np.exp(-u) * 0.5 * const.m_e
                   * (accel * tau_el * u)**2, 0, 60)[0]
current_micro = n_el * const.e * mean_v
heat_micro = n_el * mean_energy / tau_el
assert abs(current_micro / j - 1) < 1e-6
assert abs(heat_micro / power - 1) < 1e-6
assert abs(heat_micro / C * ns - 50) < 0.01


def drift_rise(t):
    """Adiabatic rise when resistivity grows linearly with temperature."""
    return np.expm1(alpha * rate * t) / alpha


ode = solve_ivp(lambda t, y: [rate * ns * (1 + alpha * y[0])], (0, 1), [0.0],
                rtol=1e-9, atol=1e-9)
assert abs(ode.y[0, -1] / drift_rise(ns) - 1) < 1e-6

tau_leak = (C * d)**2 / (k_ox * c_ox)


def leak_rise(t):
    """Uniform film in perfect contact with a deep oxide."""
    x = np.sqrt(t / tau_leak)
    return rate * tau_leak * (erfcx(x) - 1 + 2 * x / np.sqrt(np.pi))


def heat_flow(t_end, steps, contact, k_film, half_width=None):
    """Finite volumes in the cross-section; mean film rise at t_end and,
    for a very wide track, in the steady state. Silicon is a heat sink."""
    dz, dx = 1e-9, 5e-9
    n_film, n_ox = round(d / dz), round(L / dz)
    n_metal = 1 if half_width is None else round(half_width / dx)
    nx = 1 if half_width is None else n_metal + 40
    nz = n_film + n_ox
    cond = np.full((nz, nx), k_ox)
    cap = np.full((nz, nx), c_ox)
    source = np.zeros((nz, nx))
    cond[:n_film] = 1e-12        # empty space beside the track
    cond[:n_film, :n_metal] = k_film
    cap[:n_film] = C
    source[:n_film, :n_metal] = power
    index = np.arange(nz * nx).reshape(nz, nx)
    resist = dz / 2 / cond[:-1] + dz / 2 / cond[1:]
    resist[n_film - 1] += 1 / contact
    g_vert = dx / resist
    g_side = dz / (dx / 2 / cond[:, :-1] + dx / 2 / cond[:, 1:])
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([g_vert.ravel(), g_side.ravel()])
    sink = index[-1]
    g_sink = np.full(nx, 2 * k_ox / dz * dx)
    rows = np.concatenate([a, b, a, b, sink])
    cols = np.concatenate([a, b, b, a, sink])
    vals = np.concatenate([g, g, -g, -g, g_sink])
    K = coo_matrix((vals, (rows, cols)), shape=(nz * nx, nz * nx)).tocsc()
    inertia = cap.ravel() * dz * dx / (t_end / steps)
    q = source.ravel() * dz * dx
    solver = splu((K + diags(inertia)).tocsc())
    temp = np.zeros(nz * nx)
    for _ in range(steps):
        temp = solver.solve(inertia * temp + q)
    film = index[:n_film, :n_metal].ravel()
    steady = splu(K).solve(q)[film].mean() if half_width is None else None
    return temp[film].mean(), steady


# Closed loss formula against heat flow with a nearly uniform film
uniform_1, _ = heat_flow(ns, 500, 1e14, 100 * kappa)
assert abs(uniform_1 / leak_rise(ns) - 1) < 0.005   # grid and time-step error
x_small = np.sqrt(1e-3)
short_law = 1 - 4 * x_small / (3 * np.sqrt(np.pi))
short_full = leak_rise(1e-3 * tau_leak) / (rate * 1e-3 * tau_leak)
assert abs(short_full - short_law) < 1e-3           # next term is x**2/2

perfect_1, _ = heat_flow(ns, 500, 1e14, kappa)
wide_1, steady_num = heat_flow(ns, 500, G, kappa)
narrow_1, _ = heat_flow(ns, 500, G, kappa, width / 2)
wide_10, _ = heat_flow(10 * ns, 500, G, kappa)
narrow_10, _ = heat_flow(10 * ns, 500, G, kappa, width / 2)
steady = power * d * (L / k_ox + 1 / G + d / (3 * kappa))
assert abs(steady_num / steady - 1) < 1e-3
assert perfect_1 < wide_1 < rate * ns
assert narrow_1 < wide_1 and narrow_10 < wide_10 < steady

t_ten = brentq(lambda t: leak_rise(t) / (rate * t) - 0.9,
               1e-4 * tau_leak, tau_leak)

print(f"current density: {j:.1e} A/m2")
print(f"resistivity: {rho:.1e} ohm m")
print(f"heat capacity of metal: {C:.1e} J/(m3 K)")
print(f"classical lattice heat capacity: {3*atom_density*const.k:.2e} J/(m3 K)")
print(f"  for rough atom density: {atom_density:.1e} 1/m3")
print(f"electric field in track: {field:.1e} V/m")
print(f"Joule power density: {power:.2e} W/m3")
print(f"free-flight power density: {heat_micro:.2e} W/m3")
print(f"adiabatic heating rate: {rate:.2e} K/s")
print(f"adiabatic heating rate: {rate*ns:.1f} K/ns")
for factor in (0.1, 0.5, 2.0):
    print(f"rate at {factor*j:.1e} A/m2: {rho*(factor*j)**2/C*ns:.2f} K/ns")
print(f"adiabatic time for 100 K rise: {100/rate/ns:.2f} ns")
print(f"film thickness: {d*1e9:.0f} nm; track width: {width*1e9:.0f} nm")
print(f"oxide thickness: {L*1e9:.0f} nm")
print(f"oxide conductivity (rough): {k_ox:.1f} W/(m K)")
print(f"oxide heat capacity (rough): {c_ox:.1e} J/(m3 K)")
print(f"contact conductance (rough): {G:.1e} W/(m2 K)")
print(f"starting temperature: {T_start:.0f} K")
print(f"metal thermal conductivity (W-F): {kappa:.1f} W/(m K)")
print(f"resistivity coefficient (rough): {alpha:.1e} 1/K")
print(f"1 ns adiabatic rise with resistivity drift: {drift_rise(ns):.1f} K")
print(f"leak time tau_L: {tau_leak/ns:.2f} ns")
print(f"time for 10% loss, uniform film, perfect contact: {t_ten/ns:.3f} ns")
for t in (0.1, 0.3, 1.0):
    print(f"formula with oxide loss, {t:.1f} ns: {leak_rise(t*ns):.2f} K"
          f" (adiabatic {rate*t*ns:.1f} K)")
print(f"1 ns heat flow, nearly uniform film: {uniform_1:.2f} K")
print(f"1 ns heat flow, real film conductivity: {perfect_1:.2f} K")
print(f"1 ns, wide track with contact resistance: {wide_1:.1f} K")
print(f"1 ns, 200 nm track with contact resistance: {narrow_1:.1f} K")
print(f"wall speed (rough): {wall_speed:.0f} m/s")
print(f"wall travel in 1 ns: {wall_speed*ns*1e9:.0f} nm")
print(f"wall travel in 10 ns: {wall_speed*10*ns*1e9:.0f} nm")
print(f"10 ns adiabatic rise, constant resistivity: {rate*10*ns:.0f} K")
print(f"10 ns, wide track, constant resistivity: {wide_10:.0f} K")
print(f"10 ns, 200 nm track, constant resistivity: {narrow_10:.0f} K")
print(f"resistivity increase at that last rise: {100*alpha*narrow_10:.0f} %")
print(f"steady rise, wide track, cold Si, fixed rho, formula: {steady:.1f} K")
print(f"steady rise, wide track, cold Si, fixed rho, heat flow: {steady_num:.1f} K")
print("tests ok")
```

It prints:

```
current density: 1.0e+12 A/m2
resistivity: 2.0e-07 ohm m
heat capacity of metal: 4.0e+06 J/(m3 K)
classical lattice heat capacity: 3.73e+06 J/(m3 K)
  for rough atom density: 9.0e+28 1/m3
electric field in track: 2.0e+05 V/m
Joule power density: 2.00e+17 W/m3
free-flight power density: 2.00e+17 W/m3
adiabatic heating rate: 5.00e+10 K/s
adiabatic heating rate: 50.0 K/ns
rate at 1.0e+11 A/m2: 0.50 K/ns
rate at 5.0e+11 A/m2: 12.50 K/ns
rate at 2.0e+12 A/m2: 200.00 K/ns
adiabatic time for 100 K rise: 2.00 ns
film thickness: 20 nm; track width: 200 nm
oxide thickness: 100 nm
oxide conductivity (rough): 1.4 W/(m K)
oxide heat capacity (rough): 1.6e+06 J/(m3 K)
contact conductance (rough): 1.0e+08 W/(m2 K)
starting temperature: 300 K
metal thermal conductivity (W-F): 36.6 W/(m K)
resistivity coefficient (rough): 2.0e-03 1/K
1 ns adiabatic rise with resistivity drift: 52.6 K
leak time tau_L: 2.86 ns
time for 10% loss, uniform film, perfect contact: 0.061 ns
formula with oxide loss, 0.1 ns: 4.37 K (adiabatic 5.0 K)
formula with oxide loss, 0.3 ns: 12.00 K (adiabatic 15.0 K)
formula with oxide loss, 1.0 ns: 34.16 K (adiabatic 50.0 K)
1 ns heat flow, nearly uniform film: 34.16 K
1 ns heat flow, real film conductivity: 34.27 K
1 ns, wide track with contact resistance: 39.1 K
1 ns, 200 nm track with contact resistance: 38.7 K
wall speed (rough): 100 m/s
wall travel in 1 ns: 100 nm
wall travel in 10 ns: 1000 nm
10 ns adiabatic rise, constant resistivity: 500 K
10 ns, wide track, constant resistivity: 209 K
10 ns, 200 nm track, constant resistivity: 183 K
resistivity increase at that last rise: 37 %
steady rise, wide track, cold Si, fixed rho, formula: 326.4 K
steady rise, wide track, cold Si, fixed rho, heat flow: 326.4 K
tests ok
```
